# Equal-area rule for a steady Gunn domain with constant diffusion: a program that tests the result

```python
"""Equal-area rule for a steady travelling Gunn domain (constant diffusion D).
Result under test: a domain with field E_R on both sides moves at c = v(E_R),
and its peak field E_D obeys  integral_{E_R}^{E_D} [v(E) - v(E_R)] dE = 0.
Symbols: E = electron force per charge (kV/cm), u = n/n0 = electron density
over doping, S = q*n0/eps (kV/cm per um), v and c in um/ps, D in um^2/ps.
1 um/ps = 1e8 cm/s;  1 um^2/ps = 1e4 cm^2/s;  1 kV/cm * um = 0.1 V.
Material numbers are rough typical values for n-type GaAs at 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

EPS_R = 12.9
DOPING = 1e15            # cm^-3
MOBILITY = 8000.0        # cm^2/Vs
V_SAT = 0.08             # um/ps
E_SCALE = 4.0            # kV/cm
DIFF = 0.02              # um^2/ps
LENGTH = 20.0            # um
E_OUT = 1.6              # kV/cm
MU = MOBILITY * 1e-5     # um/ps per kV/cm
E_CAP = 100.0            # kV/cm, search limit for the peak field


def slope_scale(doping):
    """q*n0/eps in kV/cm per um, doping in cm^-3."""
    si = const.e * doping * 1e6 / (EPS_R * const.epsilon_0)   # V/m^2
    return si * 1e-5 * 1e-6


def velocity(E):
    r2 = (E / E_SCALE) ** 2
    r4 = r2 * r2
    return (MU * E + V_SAT * r4) / (1 + r4)


def velocity_slope(E):
    r = E / E_SCALE
    return (MU + 4 * r**3 / E_SCALE * (V_SAT - velocity(E))) / (1 + r**4)


def area(E_R, E):
    v_R = velocity(E_R)
    return quad(lambda f: velocity(f) - v_R, E_R, E, epsabs=1e-12,
                epsrel=1e-11, limit=200)[0]


E_PEAK_V = minimize_scalar(lambda f: -velocity(f), bounds=(1, 8),
                           method="bounded", options={"xatol": 1e-9}).x


def equal_area(E_R):
    """Second crossing E_2 of v = v(E_R), and the peak field E_D of the rule."""
    E_2 = brentq(lambda f: velocity(f) - velocity(E_R), E_PEAK_V, E_CAP)
    return E_2, brentq(lambda f: area(E_R, f), E_2, E_CAP, xtol=1e-11)


def wall(c, side, E_R=E_OUT, S=slope_scale(DOPING), D0=DIFF, D_hot=None, tau=0.0):
    """Integrate one wall from the outside state to the place where n = n0.
    side=+1: rear (accumulation) wall; side=-1: front (depletion) wall.
    D_hot: high-field diffusion if D depends on E, flux n*v - d(D*n)/dx.
    tau: delay (ps) of the velocity behind the field, to first order."""
    D_hot = D0 if D_hot is None else D_hot
    v_R = velocity(E_R)

    def diffusion(E):
        q = 1 + (E / E_SCALE) ** 2
        return (D_hot + (D0 - D_hot) / q,
                -(D0 - D_hot) * 2 * E / E_SCALE**2 / q**2)

    def rhs(_, state):
        E, u = float(state[0]), float(state[1])
        D, dD = diffusion(E)
        v = velocity(E)
        drag = dD + (tau * velocity_slope(E) * (v - c) if tau else 0.0)
        grad = S * (u - 1)
        du = (u * (v - c) - (v_R - c) - u * drag * grad) / D
        return [side * grad, side * du, E - E_R]

    D, dD = diffusion(E_R)
    drag = dD + tau * velocity_slope(E_R) * (v_R - c)
    b = (v_R - c - drag * S) / D
    root = (b + side * np.sqrt(b * b + 4 * S * velocity_slope(E_R) / D)) / 2
    dE = 1e-5

    def neutral(_, state):
        return state[1] - 1
    neutral.terminal, neutral.direction = True, -side

    def too_high(_, state):
        return state[0] - E_CAP
    too_high.terminal = True
    sol = solve_ivp(rhs, (0, 300), [E_R + dE, 1 + root * dE / S, 0.0],
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    events=[neutral, too_high])
    return min(sol.y[0, -1], E_CAP), sol


def matched_speed(**kw):
    """Speed at which both walls reach the same peak field, and that field."""
    v_R = velocity(kw.get("E_R", E_OUT))
    c = brentq(lambda s: wall(s, -1, **kw)[0] - wall(s, +1, **kw)[0],
               0.8 * v_R, 1.3 * v_R, xtol=1e-10)
    return c, wall(c, +1, **kw)[0]


S = slope_scale(DOPING)
v_R = velocity(E_OUT)
E_2, E_D = equal_area(E_OUT)

# The speed is left free: the two walls must select it and the peak field.
c_shoot, E_shoot = matched_speed()
assert abs(c_shoot / v_R - 1) < 1e-5
assert abs(E_shoot / E_D - 1) < 1e-5
c_dope, E_dope = matched_speed(S=3 * S)
c_diff, E_diff = matched_speed(D0=2 * DIFF)
assert max(abs(c_dope / v_R - 1), abs(c_diff / v_R - 1)) < 1e-5
assert max(abs(E_dope / E_D - 1), abs(E_diff / E_D - 1)) < 1e-5

# At a wrong speed the walls miss each other, in opposite senses.
slow = [wall(0.98 * v_R, side)[0] for side in (1, -1)]
fast = [wall(1.02 * v_R, side)[0] for side in (1, -1)]
assert slow[0] > E_D > slow[1] and fast[0] < E_D < fast[1]

# Profile law u - 1 - ln(u) = area/(S*D) along both integrated walls.
_, rear = wall(v_R, +1)
_, front = wall(v_R, -1)
for sol in (rear, front):
    for E, u in zip(sol.y[0, ::4], sol.y[1, ::4]):
        assert abs(u - 1 - np.log(u) - area(E_OUT, E) / (S * DIFF)) < 1e-5
hump = area(E_OUT, E_2)
G = hump / (S * DIFF)
u_max = brentq(lambda u: u - 1 - np.log(u) - G, 1, 100)
u_min = brentq(lambda u: u - 1 - np.log(u) - G, 1e-12, 1)
excess = 0.1 * (rear.y[2, -1] + front.y[2, -1])      # V

# Outside velocity below saturation: the rear wall never returns to n = n0.
E_low = 0.9
assert velocity(E_low) < V_SAT
assert wall(velocity(E_low), +1, E_R=E_low)[0] >= E_CAP * (1 - 1e-9)

# Other outside fields: both walls against the equal-area root.
table = []
for E_R in (1.4, 1.6, 1.8, 2.0):
    peak = equal_area(E_R)[1]
    runs = [wall(velocity(E_R), side, E_R=E_R) for side in (1, -1)]
    assert all(abs(run[0] / peak - 1) < 1e-4 for run in runs)
    table.append((E_R, velocity(E_R), peak,
                  0.1 * sum(run[1].y[2, -1] for run in runs)))
assert all(a[2] > b[2] and a[3] > b[3] for a, b in zip(table, table[1:]))

# Time-dependent equations on a ring at fixed voltage, from an arbitrary hump.
mean_field = E_OUT + 10 * excess / LENGTH
N = 320
dx = LENGTH / N
x = dx * np.arange(N)
k = 2 * np.pi * np.fft.rfftfreq(N, dx)
ik = 1j * k
ik[-1] = 0
k2 = k * k
start = 12.0 * np.exp(-((x - LENGTH / 2) / 1.2) ** 2)
field = start + mean_field - start.mean()


def field_rate(E):
    spec = np.fft.rfft(E)
    conduction = velocity(E) * (S + np.fft.irfft(ik * spec, N))
    return conduction.mean() - conduction - DIFF * np.fft.irfft(k2 * spec, N)


dt = 0.2 * dx * dx / DIFF
steps, lag_steps = int(400 / dt), int(20 / dt)
for step in range(steps):
    if step == steps - lag_steps:
        early = np.fft.rfft(field)[1]
    k_a = field_rate(field)
    k_b = field_rate(field + dt / 2 * k_a)
    k_c = field_rate(field + dt / 2 * k_b)
    k_d = field_rate(field + dt * k_c)
    field = field + dt / 6 * (k_a + 2 * k_b + 2 * k_c + k_d)
spec = np.fft.rfft(field)
c_run = -np.angle(spec[1] / early) / (k[1] * lag_steps * dt)
fine = np.fft.irfft(spec, 16 * N) * 16
u_fine = 1 + np.fft.irfft(ik * spec, 16 * N) * 16 / S
top = int(np.argmax(fine))
E_D_run = fine[top]
E_R_run = fine[(top + 8 * N) % (16 * N)]
v_current = (velocity(field) * (S + np.fft.irfft(ik * spec, N))).mean() / S
width = np.sum(fine > (E_D_run + E_R_run) / 2) * dx / 16
# 0.3 percent covers the finite grid and the last remains of the transient.
assert abs(E_R_run / E_OUT - 1) < 3e-3
assert abs(E_D_run / equal_area(E_R_run)[1] - 1) < 3e-3
assert abs(c_run / velocity(E_R_run) - 1) < 3e-3
assert abs(v_current / velocity(E_R_run) - 1) < 3e-3
assert abs(u_fine.max() / u_max - 1) < 1e-2
assert abs(u_fine.min() - u_min) < 1e-2

# Sizes of neglected effects, for the example's own numbers.
D_HOT, TAU = 0.01, 1.0
c_hot, E_hot = matched_speed(D_hot=D_HOT)
assert c_hot > v_R
c_tau, E_tau = matched_speed(tau=TAU)
lag_field = max(np.max(TAU * np.abs(velocity(s.y[0]) - v_R) * S
                       * np.abs(s.y[1] - 1)) for s in (rear, front))
mass, gap_eV, T = 0.067 * const.m_e, 1.42, 300.0
N_c = 2 * (2 * np.pi * mass * const.k * T / const.h**2) ** 1.5 * 1e-6
degeneracy = u_max * DOPING / N_c / np.sqrt(8)
BREAKDOWN = 400.0        # kV/cm, rough
tunnel = (4 * np.sqrt(2 * mass) * (gap_eV * const.e) ** 1.5
          / (3 * const.e * const.hbar * E_D * 1e5))
current = const.e * DOPING * v_R * 1e8               # A/cm^2
HEAT_CAP = 1.7           # J/(cm^3 K), rough
heating = current * mean_field * 1e3 / HEAT_CAP * 1e-6

print(f"Doping n0 = {DOPING:.1e} cm^-3; relative permittivity = {EPS_R}")
print(f"Mobility = {MOBILITY:.0f} cm2/Vs; v_s = {V_SAT*1e8:.2e} cm/s")
print(f"Field scale in v(E) = {E_SCALE} kV/cm; D = {DIFF*1e4:.0f} cm2/s")
print(f"Sample length = {LENGTH} um; outside field E_R = {E_OUT} kV/cm")
print(f"S = q n0/eps = {S:.3f} kV/cm per um")
print(f"Peak of v(E): {velocity(E_PEAK_V)*1e8:.3e} cm/s at {E_PEAK_V:.3f} kV/cm")
print(f"Outside velocity v_R = {v_R*1e8:.4e} cm/s")
print(f"Second crossing E_2 = {E_2:.3f} kV/cm")
print(f"Area from E_R to E_2 = {hump*1e8:.4e} (cm/s)(kV/cm)")
print(f"Area from E_2 to E_D = {(area(E_OUT,E_D)-hump)*1e8:.4e} (cm/s)(kV/cm)")
print(f"Equal-area peak field E_D = {E_D:.4f} kV/cm = {E_D/1e3:.5f} MV/cm")
print(f"Shooting: c/v_R = {c_shoot/v_R:.7f}, peak = {E_shoot:.4f} kV/cm")
print(f"Shooting, 3 x doping: c/v_R = {c_dope/v_R:.7f}, peak = {E_dope:.4f} kV/cm")
print(f"Shooting, 2 x D: c/v_R = {c_diff/v_R:.7f}, peak = {E_diff:.4f} kV/cm")
print(f"c = 0.98 v_R: rear peak {slow[0]:.3f}, front peak {slow[1]:.3f} kV/cm")
print(f"c = 1.02 v_R: rear peak {fast[0]:.3f}, front peak {fast[1]:.3f} kV/cm")
print(f"Largest u - 1 - ln u = {G:.4f} (no unit)")
print(f"Density extremes n/n0: max {u_max:.4f}, min {u_min:.4f}")
print(f"Domain excess voltage = {excess:.4f} V")
print(f"Total voltage = {0.1*mean_field*LENGTH:.4f} V; mean {mean_field:.4f} kV/cm")
print(f"Current density q n0 v_R = {current:.1f} A/cm2")
print(f"Transit frequency c/L = {v_R/LENGTH*1e3:.3f} GHz")
print("Table: E_R (kV/cm), v_R (cm/s), E_D (kV/cm), excess voltage (V)")
for row in table:
    print(f"  {row[0]:.1f}  {row[1]*1e8:.4e}  {row[2]:.3f}  {row[3]:.3f}")
print(f"No closing area: E_R = {E_low} kV/cm, v_R = {velocity(E_low)*1e8:.3e} cm/s")
print(f"Time run: duration {steps*dt:.1f} ps, {N} grid points")
print(f"Time run: outside field {E_R_run:.4f}, peak {E_D_run:.4f} kV/cm")
print(f"Time run: speed {c_run*1e8:.4e} cm/s")
print(f"Time run: J/(q n0) = {v_current*1e8:.4e} cm/s")
print(f"Time run: n/n0 max {u_fine.max():.4f}, min {u_fine.min():.4f}")
print(f"Time run: full width at half height = {width:.2f} um")
print(f"D falling from {DIFF*1e4:.0f} towards {D_HOT*1e4:.0f} cm2/s with field:")
print(f"  c/v_R = {c_hot/v_R:.4f}, peak = {E_hot:.3f} kV/cm")
print(f"Velocity delay {TAU} ps, first order: c/v_R = {c_tau/v_R:.4f}")
print(f"  peak = {E_tau:.3f} kV/cm; largest field lag = {lag_field:.2f} kV/cm")
print(f"Degeneracy: N_c = {N_c:.2e} cm^-3, D/mu raised by {degeneracy*100:.2f} %")
print(f"Peak field / rough breakdown field {BREAKDOWN:.0f} kV/cm = {E_D/BREAKDOWN:.3f}")
print(f"Interband tunnelling exponent at the peak = {tunnel:.0f} (no unit)")
print(f"Heating without cooling = {heating:.2f} K per us (heat cap. {HEAT_CAP} J/cm3K)")
print("every check passed")
```

Output:

```
Doping n0 = 1.0e+15 cm^-3; relative permittivity = 12.9
Mobility = 8000 cm2/Vs; v_s = 8.00e+06 cm/s
Field scale in v(E) = 4.0 kV/cm; D = 200 cm2/s
Sample length = 20.0 um; outside field E_R = 1.6 kV/cm
S = q n0/eps = 14.027 kV/cm per um
Peak of v(E): 2.062e+07 cm/s at 3.436 kV/cm
Outside velocity v_R = 1.2680e+07 cm/s
Second crossing E_2 = 6.966 kV/cm
Area from E_R to E_2 = 2.4003e+07 (cm/s)(kV/cm)
Area from E_2 to E_D = -2.4003e+07 (cm/s)(kV/cm)
Equal-area peak field E_D = 15.1245 kV/cm = 0.01512 MV/cm
Shooting: c/v_R = 1.0000000, peak = 15.1245 kV/cm
Shooting, 3 x doping: c/v_R = 1.0000000, peak = 15.1245 kV/cm
Shooting, 2 x D: c/v_R = 1.0000000, peak = 15.1245 kV/cm
c = 0.98 v_R: rear peak 15.585, front peak 13.530 kV/cm
c = 1.02 v_R: rear peak 14.696, front peak 18.219 kV/cm
Largest u - 1 - ln u = 0.8556 (no unit)
Density extremes n/n0: max 2.9309, min 0.1889
Domain excess voltage = 1.9719 V
Total voltage = 5.1719 V; mean 2.5859 kV/cm
Current density q n0 v_R = 2031.6 A/cm2
Transit frequency c/L = 6.340 GHz
Table: E_R (kV/cm), v_R (cm/s), E_D (kV/cm), excess voltage (V)
  1.4  1.1153e+07  22.456  4.413
  1.6  1.2680e+07  15.124  1.972
  1.8  1.4148e+07  11.417  1.114
  2.0  1.5529e+07  9.164  0.715
No closing area: E_R = 0.9 kV/cm, v_R = 7.202e+06 cm/s
Time run: duration 400.0 ps, 320 grid points
Time run: outside field 1.6000, peak 15.1245 kV/cm
Time run: speed 1.2680e+07 cm/s
Time run: J/(q n0) = 1.2680e+07 cm/s
Time run: n/n0 max 2.9305, min 0.1888
Time run: full width at half height = 1.48 um
D falling from 200 towards 100 cm2/s with field:
  c/v_R = 1.0263, peak = 16.935 kV/cm
Velocity delay 1.0 ps, first order: c/v_R = 1.0068
  peak = 15.709 kV/cm; largest field lag = 1.36 kV/cm
Degeneracy: N_c = 4.35e+17 cm^-3, D/mu raised by 0.24 %
Peak field / rough breakdown field 400 kV/cm = 0.038
Interband tunnelling exponent at the peak = 1978 (no unit)
Heating without cooling = 3.09 K per us (heat cap. 1.7 J/cm3K)
every check passed
```
